# Why quantum-well electrons emit phonons above the in-plane momentum limit: test program

```python
"""
Result under test: an electron in the lowest subband of a quantum well emits
acoustic phonons above the in-plane limit 2 m s (v - s), because the walls take
up perpendicular momentum, with weight |F(qz)|^2 (F = Fourier transform of the
bound density).  For s << v the spontaneous energy-loss power is
    P = D^2 m / (rho hbar) * [ 3 k^2 / (2 L) + pi^2 / L^3 ].
Symbols: k in-plane wave vector, v = hbar k / m, s sound speed, L well width,
D deformation potential, rho mass density, qz perpendicular phonon wave vector.
Internal units: eV, nm, ps.  Material parameters are rough GaAs-like values.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

pi = np.pi
HBAR = const.hbar / const.e * 1e12                 # eV ps
KG = 1e6 / const.e                                 # kg -> eV ps^2 / nm^2
KB = const.k / const.e                             # eV / K
E2 = const.e / (4 * pi * const.epsilon_0) * 1e9    # Gaussian e^2 in eV nm

mass_ratio, barrier_mass_ratio = 0.067, 0.092
m = mass_ratio * const.m_e * KG
s = 5.2                                            # nm/ps
rho = 5320 * KG * 1e-27                            # eV ps^2 / nm^5
D = 8.0                                            # eV
L = 10.0                                           # nm
E = 0.010                                          # eV, in-plane energy
T_lattice = 4.2                                    # K
k = np.sqrt(2 * m * E) / HBAR
v = HBAR * k / m


def box_form(width):
    """Form factor of the infinite-well ground state as a function of qz."""
    def form(q):
        a = q * width / (2 * pi)
        return np.sinc(a) + 0.5 * np.sinc(a - 1) + 0.5 * np.sinc(a + 1)
    return form


def unit_gauss(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (x + 1), 0.5 * w


def spectrum(form, sign=1, sound=s, nodes=400, top=E):
    """Phonon energies, integrated rate weights (1/ps) and in-plane limit.
    sign=+1: spontaneous emission; sign=-1: absorption per unit occupation."""
    t, w = unit_gauss(nodes)
    limit = 2 * HBAR * sound * k - sign * 2 * m * sound**2
    eps = np.concatenate([limit * (1 - t**4), limit + (top - limit) * t**4])
    d_eps = np.concatenate([limit * 4 * t**3 * w,
                            (top - limit) * 4 * t**3 * w])
    q = (eps / (HBAR * sound))[:, None]
    kf = np.sqrt(k**2 - sign * 2 * m * eps / HBAR**2)[:, None]
    ratio = (q**2 - (k - kf)**2) / (4 * k * kf)
    phi_max = 2 * np.arcsin(np.sqrt(np.clip(ratio, 0, 1)))
    u = 0.5 * pi * t[None, :]
    phi = phi_max * np.sin(u)
    d_phi = phi_max * np.cos(u) * 0.5 * pi * w[None, :]
    qz2 = (np.maximum(q**2 - (k + kf)**2, 0)
           + 4 * k * kf * np.sin((phi_max - phi) / 2)
           * np.sin((phi_max + phi) / 2))
    qz = np.sqrt(qz2)
    angular = 2 * np.sum(d_phi * 2 * q**2 / (HBAR * sound * qz)
                         * form(qz)**2, axis=1)
    prefactor = pi * D**2 / (rho * sound) * m / HBAR**2 / (2 * pi)**3
    return eps, prefactor * angular * d_eps, limit


def summarize(form, **options):
    """Total rate, power, number share and energy share above the limit."""
    eps, rate, limit = spectrum(form, **options)
    high = eps > limit
    total, power = rate.sum(), (eps * rate).sum()
    return (total, power, rate[high].sum() / total,
            (eps * rate)[high].sum() / power)


def closed_power(width):
    return D**2 * m / (rho * HBAR) * (1.5 * k**2 / width + pi**2 / width**3)


# ---- in-plane limit: scan emission angles with qz = 0 -----------------------
def in_plane_energy(theta):
    def balance(q):
        final = k**2 + q**2 - 2 * k * q * np.cos(theta)
        return E - HBAR**2 * final / (2 * m) - HBAR * s * q
    return HBAR * s * brentq(balance, 1e-7, 3 * k, xtol=1e-14)


eps_par = 2 * m * s * (v - s)
scan_max = max(in_plane_energy(th) for th in np.linspace(-1.4, 1.4, 201))
assert abs(scan_max / eps_par - 1) < 1e-8

# ---- form factor from the density, and its moments --------------------------
x, w = unit_gauss(300)
z = L * (x - 0.5)
density = 2 / L * np.cos(pi * z / L)**2
form_box = box_form(L)
for q_test in (0.0, 0.17, 2 * pi / L, 0.9, 2.3):
    direct = np.sum(L * w * density * np.cos(q_test * z))
    assert abs(direct - form_box(q_test)) < 1e-10
ring_overlap = abs(np.sum(w * np.exp(2j * pi * z / L)))
box_overlap = np.sum(L * w * density * np.cos(2 * pi * z / L))
assert ring_overlap < 1e-10 and abs(box_overlap - 0.5) < 1e-10

dq = 0.0005
q_axis = (np.arange(100000) + 0.5) * dq
f2 = form_box(q_axis)**2
norm = f2.sum() * dq / pi                          # both signs of qz
q_rms_numeric = np.sqrt((q_axis**2 * f2).sum() / f2.sum())
q_abs_mean = (q_axis * f2).sum() / f2.sum()
q_rms = 2 * pi / (np.sqrt(3) * L)
assert abs(norm * L / 1.5 - 1) < 1e-5
assert abs(q_rms_numeric / q_rms - 1) < 1e-4
slope = -np.sqrt(2 / L) * pi / L * np.sin(pi * z / L)
delta_p = np.sqrt(np.sum(L * w * slope**2))        # Delta p_z / hbar
assert abs(q_rms_numeric / delta_p - 2 / np.sqrt(3)) < 1e-4

# ---- emission spectrum against an explicit sum over states ------------------
rate, power, share_n, share_e = summarize(form_box)
coarse = summarize(form_box, nodes=200)
shift_rate = abs(coarse[0] / rate - 1)
shift_share = abs(coarse[2] - share_n)
assert shift_rate < 2e-3 and shift_share < 2e-3

step, sigma, dqz = 0.002, 0.0003, 0.01
kx = np.arange(-0.16, 0.16, step) + step / 2
ky = np.arange(0, 0.16, step) + step / 2
KX, KY = np.meshgrid(kx, ky, indexing="ij")
E_final = HBAR**2 * (KX**2 + KY**2) / (2 * m)
q_par2 = (KX - k)**2 + KY**2
sum_rate = sum_power = sum_high = 0.0
for qz in np.arange(0, 3.0, dqz) + dqz / 2:
    q = np.sqrt(q_par2 + qz**2)
    eps = HBAR * s * q
    delta = (np.exp(-0.5 * ((E - E_final - eps) / sigma)**2)
             / (sigma * np.sqrt(2 * pi)))
    term = q * form_box(qz)**2 * delta
    sum_rate += term.sum()
    sum_power += (term * eps).sum()
    sum_high += term[eps > eps_par].sum()
measure = 4 * step**2 * dqz / (2 * pi)**3          # signs of ky and of qz
factor = pi * D**2 / (rho * s) * measure
# tolerances: finite width of the broadened delta and finite state grid
assert abs(factor * sum_rate / rate - 1) < 0.015
assert abs(factor * sum_power / power - 1) < 0.015
assert abs(sum_high / sum_rate - share_n) < 0.015

# ---- closed power law; its corrections are of order s/v and eps/E -----------
slow_power = summarize(form_box, sound=s / 10)[1]
assert abs(slow_power / closed_power(L) - 1) < 0.01
assert abs(power / closed_power(L) - 1) < 0.06

# ---- dependence on width, and the wide-well law -----------------------------
widths = [5.0, 10.0, 20.0, 40.0]
table = [summarize(box_form(width)) for width in widths]
assert all(a[2] > b[2] for a, b in zip(table, table[1:]))
wide = 400.0
share_wide = summarize(box_form(wide), nodes=700)[2]
law_wide = q_abs_mean * L / wide / (2 * k)
assert abs(share_wide / law_wide - 1) < 0.06       # order s/v and qz/k

# ---- distribution of phonon energies ----------------------------------------
eps, weights, _ = spectrum(form_box)
order = np.argsort(eps)
cumulative = np.cumsum(weights[order]) / rate
eps95 = np.interp(0.95, cumulative, eps[order])
qz_top = np.sqrt((E / (HBAR * s))**2 - k**2)
# envelope of |F|^2 at large qz, free of its accidental zeros
envelope = (pi**2 / ((qz_top * L / 2) * ((qz_top * L / 2)**2 - pi**2)))**2
near = np.linspace(qz_top - pi / L, qz_top + pi / L, 2001)
assert 0.5 < np.max(form_box(near)**2) / envelope < 2.0


# ---- finite barriers ---------------------------------------------------------
def finite_well(barrier):
    """Ground energy, second energy, effective width and form factor."""
    mb = barrier_mass_ratio * const.m_e * KG
    k_top = np.sqrt(2 * m * barrier) / HBAR

    def kappa(kw):
        return np.sqrt(max(2 * mb * (barrier - (HBAR * kw)**2 / (2 * m)), 0)
                       ) / HBAR

    def even(kw):
        return (kw / m * np.sin(kw * L / 2)
                - kappa(kw) / mb * np.cos(kw * L / 2))

    def odd(kw):
        return (kw / m * np.cos(kw * L / 2)
                + kappa(kw) / mb * np.sin(kw * L / 2))
    k1 = brentq(even, 1e-9, min(pi / L, k_top))
    k2 = brentq(odd, pi / L, min(2 * pi / L, k_top))
    decay = kappa(k1)
    g, gw = unit_gauss(300)
    outside = 20 / decay
    zz = np.concatenate([g * L / 2, L / 2 + g * outside])
    ww = np.concatenate([gw * L / 2, gw * outside])
    dens = np.concatenate([np.cos(k1 * g * L / 2)**2,
                           np.cos(k1 * L / 2)**2
                           * np.exp(-2 * decay * g * outside)])
    dens /= 2 * np.sum(ww * dens)
    grid = np.linspace(0, 3.2, 3201)
    values = 2 * np.cos(np.outer(grid, zz)) @ (ww * dens)
    width_eff = 1.5 / (2 * np.sum(ww * dens**2))
    energies = [(HBAR * kk)**2 / (2 * m) for kk in (k1, k2)]
    return (energies[0], energies[1], width_eff,
            lambda q: np.interp(q, grid, values))


hard = finite_well(1e4)
q_check = np.linspace(0, 3, 50)
assert np.max(np.abs(hard[3](q_check) - form_box(q_check))) < 0.01
barrier = 0.23
E1, E2nd, width_eff, form_finite = finite_well(barrier)
rate_f, power_f, share_nf, share_ef = summarize(form_finite)
assert E2nd - E1 > E                               # second subband is closed

# ---- other neglected effects -------------------------------------------------
kT = KB * T_lattice
ea, wa, _ = spectrum(form_box, sign=-1, top=40 * kT)
n_em, n_ab = 1 / np.expm1(eps / kT), 1 / np.expm1(ea / kT)
stimulated = np.sum(weights * n_em) / rate
absorbed = np.sum(wa * n_ab) / rate
net_power = np.sum(eps * weights * (n_em + 1)) - np.sum(ea * wa * n_ab)
piezo_field = 1.4                                  # eV/nm, rough e*h14
piezo = 0.8 * (piezo_field / D)**2 / (2 * k**2 + q_rms**2)
sheet = 1e10 * 1e-14                               # nm^-2
q_screen = 2 * pi * E2 * sheet / (12.9 * E)        # carriers with kT_e = E
screening = 1 - (1 + q_screen / (np.sqrt(2) * k))**-2
blocking = 1 - np.exp(-sheet * pi * HBAR**2 / (m * E))
gap, lo_phonon = 1.52, 0.036
nonparabolic = (1 - mass_ratio)**2 * (E1 + E) / gap
assert E < lo_phonon

# ---- printed numbers -----------------------------------------------------------
meV = 1e3
print(f"Inputs (rough GaAs): m*/m0 = {mass_ratio}, s = {s} nm/ps, D = {D} eV")
print(f"Mass density = {rho / KG * 1e27 / 1000:.2f} g/cm3")
print(f"Well width L = {L:.0f} nm, electron energy E = {E*meV:.0f} meV")
print(f"Lattice temperature = {T_lattice} K")
print(f"k = {k:.4f} 1/nm, v = {v:.1f} nm/ps, s/v = {s/v:.4f}")
print(f"In-plane limit 2ms(v-s) = {eps_par*meV:.3f} meV")
print(f"Same limit from angle scan = {scan_max*meV:.3f} meV")
print(f"Overlap at qz=2pi/L: box {box_overlap:.3f}, ring {ring_overlap:.3f}")
print(f"Bounce 2pi/L = {2*pi/L:.4f} 1/nm")
print(f"Delta p_z/hbar = {delta_p:.4f} 1/nm")
print(f"rms qz: formula {q_rms:.4f}, quadrature {q_rms_numeric:.4f} 1/nm")
print(f"Soft scale hbar s qz_rms = {HBAR*s*q_rms*meV:.3f} meV")
print(f"Hard ceiling = {E*meV:.1f} meV, needs qz = {qz_top:.3f} 1/nm")
print(f"Envelope of |F|^2 at that qz = {envelope:.2e}")
print(f"Mean phonon energy = {power/rate*meV:.3f} meV")
print(f"95% of phonons lie below {eps95*meV:.2f} meV")
print(f"Share of phonons above in-plane limit = {100*share_n:.1f} %")
print(f"Share of emitted energy above limit = {100*share_e:.1f} %")
print(f"Same number share, explicit sum = {100*sum_high/sum_rate:.1f} %")
print(f"Emission rate = {rate*1e3:.3f} 1/ns, time = {1/rate:.1f} ps")
print(f"Rate from explicit sum = {factor*sum_rate*1e3:.3f} 1/ns")
print(f"Loss power, full spectrum = {power*1e6:.2f} ueV/ps")
print(f"Loss power, closed formula = {closed_power(L)*1e6:.2f} ueV/ps")
print(f"Loss power, full spectrum = {power*const.e*1e12*1e12:.2f} pW")
print(f"Full/closed power: s {power/closed_power(L):.4f}, "
      f"s/10 {slow_power/closed_power(L):.4f}")
part_z = pi**2 / L**3 / (1.5 * k**2 / L + pi**2 / L**3)
print(f"qz part of closed power = {100*part_z:.1f} %")
print(f"Width of equal parts = {pi*np.sqrt(2/3)/k:.1f} nm")
for width, row in zip(widths, table):
    print(f"L = {width:.0f} nm: above limit {100*row[2]:.1f} %, "
          f"power {row[1]*1e6:.2f} ueV/ps")
print(f"L = {wide:.0f} nm (one-subband limit): share {100*share_wide:.2f} %, "
      f"law {100*law_wide:.2f} %")
print(f"Mesh shift 200->400 nodes: rate {100*shift_rate:.4f} %, "
      f"share {100*shift_share:.4f} points")
print(f"Finite barrier {barrier} eV, barrier mass {barrier_mass_ratio} m0")
print(f"  E1 = {E1*meV:.1f} meV, E2-E1 = {(E2nd-E1)*meV:.1f} meV")
print(f"  effective width = {width_eff:.2f} nm")
print(f"  power = {power_f*1e6:.2f} ueV/ps, ratio {power_f/power:.3f}")
print(f"  emission time = {1/rate_f:.1f} ps")
print(f"  above limit: number {100*share_nf:.1f} %, energy {100*share_ef:.1f} %")
print(f"Piezoelectric/deformation power (rough) = {piezo:.3f}")
print(f"  with e*h14 = {piezo_field} eV/nm, orientation averaged")
print(f"Stimulated/spontaneous rate = {stimulated:.3f}")
print(f"Absorption/spontaneous rate = {absorbed:.3f}")
print(f"Net power/spontaneous power = {net_power/power:.4f}")
print(f"At 1e10 cm-2, kTe = {E*meV:.0f} meV: screening cuts {100*screening:.1f} %")
print(f"  band-bottom occupation = {100*blocking:.1f} %")
print(f"Nonparabolic mass change (rough) = {100*nonparabolic:.1f} %")
print(f"Optical-phonon threshold (rough) = {lo_phonon*meV:.0f} meV")
print("verified")
```

It prints:

```
Inputs (rough GaAs): m*/m0 = 0.067, s = 5.2 nm/ps, D = 8.0 eV
Mass density = 5.32 g/cm3
Well width L = 10 nm, electron energy E = 10 meV
Lattice temperature = 4.2 K
k = 0.1326 1/nm, v = 229.1 nm/ps, s/v = 0.0227
In-plane limit 2ms(v-s) = 0.887 meV
Same limit from angle scan = 0.887 meV
Overlap at qz=2pi/L: box 0.500, ring 0.000
Bounce 2pi/L = 0.6283 1/nm
Delta p_z/hbar = 0.3142 1/nm
rms qz: formula 0.3628, quadrature 0.3628 1/nm
Soft scale hbar s qz_rms = 1.242 meV
Hard ceiling = 10.0 meV, needs qz = 2.919 1/nm
Envelope of |F|^2 at that qz = 1.11e-05
Mean phonon energy = 1.566 meV
95% of phonons lie below 2.85 meV
Share of phonons above in-plane limit = 83.1 %
Share of emitted energy above limit = 92.5 %
Same number share, explicit sum = 83.0 %
Emission rate = 8.714 1/ns, time = 114.8 ps
Rate from explicit sum = 8.714 1/ns
Loss power, full spectrum = 13.65 ueV/ps
Loss power, closed formula = 13.95 ueV/ps
Loss power, full spectrum = 2.19 pW
Full/closed power: s 0.9784, s/10 0.9979
qz part of closed power = 78.9 %
Width of equal parts = 19.3 nm
L = 5 nm: above limit 95.0 %, power 92.24 ueV/ps
L = 10 nm: above limit 83.1 %, power 13.65 ueV/ps
L = 20 nm: above limit 56.1 %, power 2.74 ueV/ps
L = 40 nm: above limit 27.3 %, power 0.86 ueV/ps
L = 400 nm (one-subband limit): share 2.79 %, law 2.76 %
Mesh shift 200->400 nodes: rate 0.0000 %, share 0.0000 points
Finite barrier 0.23 eV, barrier mass 0.092 m0
  E1 = 29.9 meV, E2-E1 = 87.2 meV
  effective width = 13.83 nm
  power = 6.17 ueV/ps, ratio 0.452
  emission time = 196.1 ps
  above limit: number 72.5 %, energy 84.3 %
Piezoelectric/deformation power (rough) = 0.147
  with e*h14 = 1.4 eV/nm, orientation averaged
Stimulated/spontaneous rate = 0.058
Absorption/spontaneous rate = 0.057
Net power/spontaneous power = 0.9999
At 1e10 cm-2, kTe = 10 meV: screening cuts 7.1 %
  band-bottom occupation = 3.5 %
Nonparabolic mass change (rough) = 2.3 %
Optical-phonon threshold (rough) = 36 meV
verified
```
